## Iterative refinement with a low-precision factorization

Let $Ax=b$ be a nonsingular $n\times n$ system, such as the Coulomb-metric equations of density fitting or a set of linear-response equations. Suppose $A$ is factorized once in a low precision with unit roundoff $u_f$, the iterates $x_i$ are stored with unit roundoff $u\le u_f$, and each residual $b-Ax_i$ is accumulated with unit roundoff $u_r$. Then the error $e_i=x_i-x$ of iterative refinement obeys

$$\|e_{i+1}\|\le\alpha\,\|e_i\|+\beta\,\|x\|,\tag{1}$$

$$\alpha=(1+u)\,\frac{\eta+\gamma^r_{n+1}\operatorname{cond}(A)}{1-\eta},\qquad \beta=\frac{2(1+u)\,\gamma^r_{n+1}\operatorname{cond}(A,x)}{1-\eta}+u,\tag{2}$$

whenever $\eta<1$. The number $\eta$, defined in (16), is at most about $3n\,u_f\,\kappa(A)$ times a growth factor, and $\gamma^r_{n+1}\approx(n+1)u_r$. If $\alpha<1$,

$$\limsup_{i\to\infty}\frac{\|e_i\|}{\|x\|}\le\frac{\beta}{1-\alpha}.\tag{3}$$

The precision $u_f$ thus controls the rate and enters the final accuracy only through $1/(1-\eta)$ and $1/(1-\alpha)$. Reading (1)–(3) as a contraction by $\kappa u_f$ per step with a limit set by the residual precision needs two qualifications. The product $\kappa u_f$ is the scale of an upper bound, and the true rate can lie far below it. The limit has two terms, $\operatorname{cond}(A,x)\,u_r$ and $u$, and the residual precision governs it only while the first is the larger.

### Conventions and the rounding model

Unlabelled norms are $\infty$-norms: the largest component in modulus for a vector, the largest absolute row sum for a matrix. The symbols $|A|$ and $|x|$ denote elementwise moduli, and inequalities between them hold element by element. The condition numbers are

$$\kappa(A)=\|A^{-1}\|\|A\|,\quad \operatorname{cond}(A)=\big\||A^{-1}||A|\big\|,\quad \operatorname{cond}(A,x)=\frac{\big\||A^{-1}||A||x|\big\|}{\|x\|},\tag{4}$$

and $\operatorname{cond}(A,x)\le\operatorname{cond}(A)\le\kappa(A)$ follows from submultiplicativity together with $\||N|\|=\|N\|$. The data $A$ and $b$ are taken as exact numbers of the working precision. One step consists of computing $\hat r=\mathrm{fl}_r(b-Ax_i)$, solving for a correction $d$ with the stored low-precision factors and low-precision substitutions, and setting $x_{i+1}=\mathrm{fl}(x_i+d)$. The factorization costs $O(n^3)$ operations and each step $O(n^2)$, which is the reason for making the factorization cheap.

Arithmetic is binary with a $p$-bit significand, rounding to nearest, and no underflow or overflow; the unit roundoff is $2^{-p}$, written $\epsilon$ when the precision is unspecified. For $2^m\le|z|<2^{m+1}$ the spacing of representable numbers is $2^{m-p+1}$, so the rounding error is at most $2^{m-p}$. Both $|z|$ and $|\mathrm{fl}(z)|$ are at least $2^m$, hence

$$\mathrm{fl}(z)=z(1+\delta)=\frac{z}{1+\delta'},\qquad|\delta|,|\delta'|\le\epsilon.\tag{5}$$

Each elementary operation returns the rounded exact result. Define $\gamma_k=k\epsilon/(1-k\epsilon)$ for $k\epsilon<1$, so that $1+\gamma_k=1/(1-k\epsilon)$; a superscript $f$ or $r$ names the precision. Any factor $(1+\delta)^{\pm1}$ lies between $1-\epsilon$ and $1/(1-\epsilon)$, because $(1+\epsilon)(1-\epsilon)\le1$. A product of $k$ such factors lies between $(1-\epsilon)^k$ and $(1-\epsilon)^{-k}$, and the Bernoulli inequality $(1-\epsilon)^k\ge1-k\epsilon$ places it between $1-k\epsilon\ge1-\gamma_k$ and $1+\gamma_k$:

$$\prod_{j=1}^k(1+\delta_j)^{\pm1}=1+\theta_k,\qquad|\theta_k|\le\gamma_k.\tag{6}$$

Since $(1-j\epsilon)(1-k\epsilon)=1-(j+k)\epsilon+jk\epsilon^2\ge1-(j+k)\epsilon$, taking reciprocals gives $(1+\gamma_j)(1+\gamma_k)\le1+\gamma_{j+k}$, that is

$$\gamma_j+\gamma_k+\gamma_j\gamma_k\le\gamma_{j+k}.\tag{7}$$

### One recurrence behind all three operations

Residual, factorization and substitution are built from the same loop: $s_0=c$ and $s_j=\mathrm{fl}\big(s_{j-1}-\mathrm{fl}(a_jt_j)\big)$ for $j=1,\dots,m$. By (5), $s_j=\big(s_{j-1}-a_jt_j(1+\varepsilon_j)\big)(1+\delta_j)$, and repeated substitution yields

$$s_m=c\prod_{l=1}^m(1+\delta_l)-\sum_{j=1}^m a_jt_j(1+\varepsilon_j)\prod_{l=j}^m(1+\delta_l).\tag{8}$$

For the residual, row $i'$ has $c=b_{i'}$, $m=n$, and the products are matrix elements times components of $x_i$, which enter the multiplication unrounded. In (8) the term $c$ carries $n$ factors and each product at most $n+1$, so (6) gives $\hat r=b-Ax_i+\delta r$. With $b=Ax$,

$$\hat r=-Ae_i+\delta r,\qquad|\delta r|\le\gamma^r_{n+1}\big(|b|+|A||x_i|\big).\tag{9}$$

The bound on $\delta r$ is proportional to the terms being subtracted, not to their difference. It does not shrink as $x_i$ converges, and this is the origin of the floor.

For factorization and substitution the loop is followed by a division, $\hat y=\mathrm{fl}(s_m/t_{m+1})$, so $s_m=t_{m+1}\hat y(1+\delta')$ by the second form of (5). Dividing (8) by $\prod_{l=1}^m(1+\delta_l)$ frees $c$ of all errors:

$$c=\sum_{j=1}^m a_jt_j\,\frac{1+\varepsilon_j}{\prod_{l<j}(1+\delta_l)}+t_{m+1}\hat y\,\frac{1+\delta'}{\prod_{l\le m}(1+\delta_l)}.\tag{10}$$

Every term carries at most $m+1$ factors. If no division is needed, $t_{m+1}=1$ and $\delta'=0$.

### Backward error of the low-precision solve

The matrix is first rounded, $A_f=A+\Delta_0$ with $|\Delta_0|\le u_f|A|$. Gaussian elimination with partial pivoting produces a permutation $P$ and factors $\hat L$ (unit lower triangular) and $\hat U$. Row interchanges only relabel the operations, so the arithmetic is that of elimination on $PA_f$. Element $\hat U_{jk}$, $j\le k$, results from subtracting $\hat L_{jl}\hat U_{lk}$ for $l<j$ from $(PA_f)_{jk}$; element $\hat L_{jk}$, $j>k$, results from subtracting the same products for $l<k$ and dividing by $\hat U_{kk}$. Both are instances of (10) with $m+1\le n$, and the terms on its right are the terms of $(\hat L\hat U)_{jk}$, each multiplied by $1+\theta$. Therefore

$$|PA_f-\hat L\hat U|\le\gamma^f_n|\hat L||\hat U|.\tag{11}$$

Let $r_f$ be the right-hand side in low precision. Each row of forward and back substitution is again (10), with $c$ a right-hand-side component, and the factors $1+\theta$ can be assigned to the matrix elements:

$$(\hat L+\delta L)\hat y=Pr_f,\quad(\hat U+\delta U)d=\hat y,\quad|\delta L|\le\gamma^f_n|\hat L|,\quad|\delta U|\le\gamma^f_n|\hat U|.\tag{12}$$

Eliminating $\hat y$ gives $(\hat L\hat U+\delta L\,\hat U+\hat L\,\delta U+\delta L\,\delta U)d=Pr_f$. The three perturbation terms are bounded by $(2\gamma_n^f+(\gamma_n^f)^2)|\hat L||\hat U|\le\gamma^f_{2n}|\hat L||\hat U|$, by (7). Replacing $\hat L\hat U$ by $PA_f$ adds (11), and $\gamma_n^f+\gamma_{2n}^f\le\gamma^f_{3n}$. Multiplying by $P^T$ and restoring $\Delta_0$,

$$(A+\Delta_1)d=r_f,\qquad|\Delta_1|\le u_f|A|+\gamma^f_{3n}W,\qquad W=P^T|\hat L||\hat U|.\tag{13}$$

The vector $r_f$ arises from $\hat r$ by rounding to $u$ and then to $u_f$. Residuals become small, so $\hat r$ is scaled by a power of two before conversion and $d$ is scaled back; both operations are exact and prevent underflow in the narrow exponent range of a short format. The second form of (5), applied twice with $u\le u_f$, gives $\hat r=(I+D)r_f$ with $D$ diagonal and $|D_{jj}|\le\gamma_2^f$. Multiplying (13) by $I+D$ gives $(A+\Delta_i)d=\hat r$ with $\Delta_i=\Delta_1+DA+D\Delta_1$. The coefficient of $|A|$ in its bound is $u_f+\gamma_2^f+u_f\gamma_2^f\le\gamma^f_3$, by (7) and $u_f\le\gamma_1^f$. The coefficient of $W$ is $\gamma^f_{3n}(1+\gamma^f_2)\le\gamma^f_{3n+2}$, again by (7). Hence

$$(A+\Delta_i)\,d=\hat r,\qquad|\Delta_i|\le B\equiv\gamma_3^f|A|+\gamma^f_{3n+2}W.\tag{14}$$

The perturbation $\Delta_i$ changes from step to step, because $\delta L$, $\delta U$ and $D$ depend on the right-hand side, but the bound $B$ is fixed.

### The error recursion

Inserting (9) into (14) gives $Ad+\Delta_id=-Ae_i+\delta r$, or $A(e_i+d)=\delta r-\Delta_id$. Define $w=e_i+d$, the error that would remain if the update were exact. The update adds a rounding error, $x_{i+1}=x_i+d+\delta x$, and $x_i+d=x+w$. Thus

$$w=A^{-1}(\delta r-\Delta_id),\qquad e_{i+1}=w+\delta x,\qquad|\delta x|\le u|x+w|,\quad|\delta x|\le u|x_{i+1}|,\tag{15}$$

the two bounds on $\delta x$ being the two forms of (5). Equation (15) is exact and needs no smallness assumption; it implies the elementwise bound $|e_{i+1}|\le|A^{-1}|\big(B|d|+|\delta r|\big)+u|x_{i+1}|$.

Now define

$$\eta=\big\||A^{-1}|B\big\|\le\kappa(A)\,\zeta,\qquad\zeta=\gamma_3^f+\gamma^f_{3n+2}\frac{\|W\|}{\|A\|}.\tag{16}$$

The ratio $\|W\|/\|A\|$ measures growth during elimination; it is $2.199$ in the example below but is not bounded by a small constant in general. From (14), $\|A^{-1}\Delta_id\|\le\||A^{-1}|B|d|\|\le\eta\|d\|$. For the residual term use $|b|=|Ax|\le|A||x|$ and $|x_i|\le|x|+|e_i|$ in (9), so that $|\delta r|\le\gamma^r_{n+1}(2|A||x|+|A||e_i|)$ and, by (4),

$$\|A^{-1}\delta r\|\le\gamma^r_{n+1}\big(2\operatorname{cond}(A,x)\|x\|+\operatorname{cond}(A)\|e_i\|\big).\tag{17}$$

Since $d=w-e_i$, $\|d\|\le\|w\|+\|e_i\|$, and (15) gives $\|w\|\le\eta\|w\|+\eta\|e_i\|+\|A^{-1}\delta r\|$. For $\eta<1$ the term $\eta\|w\|$ can be moved to the left and divided out:

$$\|w\|\le\frac{\big(\eta+\gamma^r_{n+1}\operatorname{cond}(A)\big)\|e_i\|+2\gamma^r_{n+1}\operatorname{cond}(A,x)\|x\|}{1-\eta}.\tag{18}$$

Finally $\|e_{i+1}\|\le\|w\|+u(\|x\|+\|w\|)=(1+u)\|w\|+u\|x\|$, which with (18) is (1) and (2). Applying (1) $k$ times sums a geometric series,

$$\|e_k\|\le\alpha^k\|e_0\|+\beta\,\frac{1-\alpha^k}{1-\alpha}\,\|x\|,\tag{19}$$

and (3) follows for $\alpha<1$. When $u$ and $u_r$ are negligible beside $u_f$, $\alpha\approx\eta/(1-\eta)$, so the guarantee requires $\eta<\tfrac12$. From $x_0=0$ the relative error starts at one, and a rate $q$ per step reaches a floor $f$ after about $\ln f/\ln q$ steps.

Two limiting choices of $u_r$ matter. With $u_r=u$ the first term of $\beta$ dominates, since $\operatorname{cond}(A,x)\ge1$, and the bound is about $2(n+1)\operatorname{cond}(A,x)u$: this is also the first-order bound on the change of $x$ caused by relative perturbations of size $(n+1)u$ in the elements of $A$ and $b$, since $|A^{-1}(\delta b-\delta A\,x)|\le2(n+1)u\,|A^{-1}||A||x|$. With $2\gamma^r_{n+1}\operatorname{cond}(A,x)\ll u$ the bound is about $u$, independent of conditioning. Further bits in the residual then gain nothing in the norm-wise error, because the exact $x$ is in general not representable and an error of order $u\|x\|$ cannot be removed. They can still reduce the relative errors of components much smaller than $\|x\|$. Inequality (3) is only an upper bound, but (15) shows why its scaling is realised: once $d$ is small, $w\approx A^{-1}\delta r$ is created afresh in each step. The prefactor $2(n+1)$ is reached only if all rounding errors are maximal and add with the same sign. The realised prefactor depends on the problem: it is $0.5$ to $0.65$ in the Li$_2$ example, while the error of the synthetic test in the last section lies about $3000$ times below its bound.

### What "about $\kappa u_f$" means

For $\eta<1$ the matrix $A+\Delta_i=A(I+A^{-1}\Delta_i)$ is invertible, since $\|A^{-1}\Delta_i\|\le\eta$. Then $d=(A+\Delta_i)^{-1}(-Ae_i+\delta r)$, and writing $e_i=(A+\Delta_i)^{-1}(A+\Delta_i)e_i$ gives

$$e_{i+1}=G_ie_i+(A+\Delta_i)^{-1}\delta r+\delta x,\qquad G_i=(A+\Delta_i)^{-1}\Delta_i=I-(A+\Delta_i)^{-1}A.\tag{20}$$

Consider the idealisation in which only the factors are inexact, so that $\Delta_i=E=P^T\hat L\hat U-A$ is fixed. Above the floor $e_k=G^ke_0$; expanding $e_0$ in eigenvectors of $G$ shows that the asymptotic rate is the spectral radius $\rho(G)$, while a single step is bounded by $\|G\|$. With $K=A^{-1}E$ one has $G=(I+K)^{-1}K$, so an eigenvalue $\mu$ of $K$ gives the eigenvalue $\mu/(1+\mu)$ of $G$.

Let $A$ be symmetric positive definite with one small eigenvalue $\lambda_{\min}$ and unit eigenvector $v$. Then $A^{-1}\approx vv^T/\lambda_{\min}$ and $K\approx v(v^TE)/\lambda_{\min}$ has rank one, with

$$\|K\|_2\approx\frac{\|E^Tv\|_2}{\lambda_{\min}},\qquad\mu\approx\frac{v^TEv}{\lambda_{\min}}.\tag{21}$$

If the rounding errors bear no relation to $v$, then $\|E^Tv\|_2=c\,u_f\lambda_{\max}$ with $c$ independent of $\lambda_{\min}$, and $\|G\|_2\approx c\,\kappa_2u_f$ with $\kappa_2=\lambda_{\max}/\lambda_{\min}$. The eigenvalue $\mu$ is the projection of the vector $E^Tv$ on one direction out of $n$, and is smaller by roughly $\sqrt n$. For test matrices with $n=24$, eigenvalues between $0.5$ and $1$ except one equal to $1/\kappa_2$, and random eigenvectors, the numerical check, taking the geometric mean of $\|G\|_2$ over five matrices for each $\kappa_2$, finds $c$ between $0.850$ and $1.069$ for $\kappa_2=10^2$ to $10^6$, with slope $d\ln\|G\|_2/d\ln\kappa_2=1.014$. The worst-case constant, about $3n=72$ times growth, is not approached.

The estimate can fail in either direction. Large growth $\|W\|/\|A\|$ during elimination can make the rate much larger than $\kappa u_f$, while rounding errors that respect the structure of $A$ can make it much smaller. For diagonal $A$, $\hat L=I$, $\hat U=A_f$, and $G_{jj}=(\mathrm{fl}(a_j)-a_j)/\mathrm{fl}(a_j)$, which the second form of (5) bounds by $u_f$ for any $\kappa$; a diagonal matrix with $\kappa=10^{12}$ gives $\|G\|=4.59\times10^{-8}$, below $u_f=5.96\times10^{-8}$. The errors here respect the structure of $A$, which $\eta$ recognises and $\kappa\zeta$ does not. Ill-conditioning that is only bad row scaling need not mean slow convergence. $\operatorname{cond}(A)$ and $\operatorname{cond}(A,x)$ are unchanged when the rows of $A$ and $b$ are scaled, because the diagonal factor cancels in $|A^{-1}||A|$. If the scale factors are powers of two and the pivot order stays the same, the rows of $W$ are scaled like those of $A$ and $\eta$ is unchanged as well; a scaling that changes the pivot order changes $W$ and can increase $\eta$.

Once $\kappa u_f$ is of order one or larger, the rate no longer follows $\kappa u_f$. The eigenvalue $\mu/(1+\mu)$ is unbounded near $\mu=-1$, where $A+E$ becomes singular, so the rate can exceed $\kappa u_f$; but $\mu/(1+\mu)\to1$ as $|\mu|\to\infty$. The modulus exceeds one when $|\mu|>|1+\mu|$, that is when $\operatorname{Re}\mu<-\tfrac12$. A test matrix with $\kappa_2=10^{11}$, so $\kappa_2u_f\approx6\times10^3$, gave $\rho(G)=0.9993$. This instance does not diverge in the fixed-$E$ model, but $\ln u/\ln0.9993=(-36.7)/(-7\times10^{-4})$ is about $5\times10^4$ steps, and the opposite sign of $\mu$ would have put the eigenvalue just above one. The matrix $A+E$ is still nearly singular along $v$, but $v^T(A+E)v=\lambda_{\min}(1+\mu)$ is set by rounding errors rather than by $\lambda_{\min}$. Each step removes only the fraction $1/(1+\mu)$ of the error along $v$ and leaves that component nearly untouched.

This part has derived the error recursion and the bound on the limiting accuracy, and has shown when $\kappa u_f$ is a fair estimate of the convergence rate and when it is not. What remains is the backward error and stopping criteria, the worked density-fitting example for Li$_2$, and an account of what the numerical check tests.
